**Two-band Kane well: staggered grid against centred differences**

The program tests that a Kane well, with conduction envelope f on nodes and valence envelope g on midpoints, is a linear symmetric eigenproblem without doubled states. Here P is the interband coupling, Ec and Ev are the band edges, h is the staggered node spacing and a the centred site spacing. It asserts the bulk dispersion of both schemes on periodic rings, and the level count, empty gap and node theorem on a random profile. For a 5 nm channel with rough InP values it asserts agreement of the staggered levels with a lattice matching equation and with the nonlinear energy-dependent-mass problem, and second-order convergence to the continuum levels. It also asserts that the centred spectrum is the union of two staggered spectra of spacing 2a, with half of the weight of f at short wavelengths. The output shows two bound levels on the staggered grid and four with centred differences, whose false splitting falls as the square of a. Further lines size effects outside the model, of which the bending of the bands by the channel charge shifts the lower level E1 most.

## Verification by program

```python
# RESULT UNDER TEST: the two-band Kane well, with conduction envelope f on
# nodes and valence envelope g on midpoints, is one symmetric linear
# eigenproblem without doubled states. Centred differences with f and g on
# the same sites split into two such problems and turn each bound level
# into a close pair.
#   E f = Ec f + P g',   E g = Ev g - P f',   P^2 = hbar^2 Eg / (2 m*)
# Energies in eV from the well conduction edge, lengths in nm, P in eV nm.
# h: staggered node spacing; a: site spacing of the centred scheme.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

GAP, MASS = 1.35, 0.08              # rough InP values at room temperature
STEP_C, STEP_V = 0.50, 0.30         # model barrier, conduction and valence
WIDTH, CLAD = 5.0, 10.0
BOX = WIDTH + 2 * CLAD
FREE = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # eV nm^2
P = np.sqrt(FREE * GAP / MASS)
EV_WELL, EV_BARRIER = -GAP, -GAP - STEP_V


def well_fraction(centres, cell):
    """Exact fraction of each cell that lies inside the well."""
    low = np.maximum(centres - cell / 2, CLAD)
    high = np.minimum(centres + cell / 2, CLAD + WIDTH)
    return np.clip(high - low, 0, None) / cell


def edges(centres, cell):
    inside = well_fraction(centres, cell)
    return STEP_C * (1 - inside), EV_WELL - STEP_V * (1 - inside)


def join(ec, ev, difference):
    return np.block([[np.diag(ec), -P * difference.T],
                     [-P * difference, np.diag(ev)]])


def staggered(ec, ev, h):
    """N nodes carry f, N+1 midpoints carry g, f vanishes at the ends."""
    n = len(ec)
    difference = (np.eye(n + 1, n) - np.eye(n + 1, n, -1)) / h
    return join(ec, ev, difference)


def staggered_profile(h):
    cells = round(BOX / h)
    nodes = h * np.arange(1, cells)
    middles = h * (np.arange(cells) + 0.5)
    return nodes, middles, edges(nodes, h)[0], edges(middles, h)[1]


def staggered_levels(h, one_sided=False):
    nodes, middles, ec, ev = staggered_profile(h)
    if one_sided:                   # interface node given the barrier value
        ec = np.where(well_fraction(nodes, h) < 0.75, STEP_C, ec)
    return np.linalg.eigvalsh(staggered(ec, ev, h))[len(nodes) + 1:]


def centred(a):
    sites = a * np.arange(1, round(BOX / a))
    n = len(sites)
    difference = (np.eye(n, k=1) - np.eye(n, k=-1)) / (2 * a)
    ec, ev = edges(sites, a)
    return ec, ev, join(ec, ev, difference)


def bound(values):
    return values[(values > 0) & (values < STEP_C)]


def continuum_level(n, t_well, t_barrier):
    """Finite-well matching with t(E) = hbar^2 / 2m(E) in each layer."""
    def mismatch(e):
        tw, tb = t_well(e), t_barrier(e)
        k, kappa = np.sqrt(e / tw), np.sqrt((STEP_C - e) / tb)
        return k * WIDTH - (n - 1) * np.pi - 2 * np.arctan(tb * kappa / (tw * k))
    return brentq(mismatch, 1e-9, STEP_C - 1e-9, xtol=1e-13)


def kane_level(n, gap_change=0.0):
    return continuum_level(n, lambda e: P**2 / (e - EV_WELL + gap_change),
                           lambda e: P**2 / (e - EV_BARRIER + gap_change))


def lattice_level(n, h):
    """Matching of exact lattice waves: f and g*cos(qh/2) are continuous."""
    def mismatch(e):
        sw = np.sqrt(e * (e - EV_WELL))
        sb = np.sqrt((STEP_C - e) * (e - EV_BARRIER))
        half_q = np.arcsin(h * sw / (2 * P))
        half_kappa = np.arcsinh(h * sb / (2 * P))
        ratio = (sb * np.cosh(half_kappa) / (e - EV_BARRIER)
                 / (sw * np.cos(half_q) / (e - EV_WELL)))
        return 2 * half_q / h * WIDTH - (n - 1) * np.pi - 2 * np.arctan(ratio)
    return brentq(mismatch, 1e-9, STEP_C - 1e-9, xtol=1e-13)


# --- bulk rings: diagonalised matrices against the two dispersion laws
ring, h_ring = 40, 0.25
unit = np.eye(ring)
ahead, behind = np.roll(unit, 1, axis=1), np.roll(unit, -1, axis=1)
k_ring = 2 * np.pi * np.arange(ring) / (ring * h_ring)
edge_count = {}
for name, diff, wave in (
        ("staggered", (ahead - unit) / h_ring,
         2 * np.sin(k_ring * h_ring / 2) / h_ring),
        ("centred", (ahead - behind) / (2 * h_ring),
         np.sin(k_ring * h_ring) / h_ring)):
    found = np.linalg.eigvalsh(join(np.zeros(ring), np.full(ring, -GAP), diff))
    root = np.sqrt(GAP**2 / 4 + P**2 * wave**2)
    law = np.sort(np.concatenate([-GAP / 2 + root, -GAP / 2 - root]))
    assert np.allclose(found, law, atol=1e-10)
    edge_count[name] = int(np.sum(abs(found) < 1e-9))
assert edge_count == {"staggered": 1, "centred": 2}

# --- arbitrary profile: level count, empty gap and node theorem
rng = np.random.default_rng(7)
n_random = 40
ec_random = rng.uniform(0, 1, n_random)
ev_random = rng.uniform(-2, -1, n_random + 1)
values, vectors = np.linalg.eigh(staggered(ec_random, ev_random, 0.25))
assert np.sum(values >= ec_random.min()) == n_random
assert np.sum(values <= ev_random.max()) == n_random + 1
assert np.min(np.diff(values[n_random + 1:])) > 1e-8
for order in range(n_random):
    f = vectors[:n_random, n_random + 1 + order]
    assert np.sum(f[1:] * f[:-1] < 0) == order
uniform = np.linalg.eigvalsh(staggered(np.zeros(30), np.full(31, -GAP), 0.25))
assert np.sum(abs(uniform + GAP) < 1e-9) == 1   # constant g, zero f

# --- the well on the staggered grid
H_MAIN = 0.1
nodes, middles, ec, ev = staggered_profile(H_MAIN)
n_nodes = len(nodes)
values, vectors = np.linalg.eigh(staggered(ec, ev, H_MAIN))
levels = values[n_nodes + 1:]
reference = np.array([kane_level(1), kane_level(2)])
stag_bound = bound(values)
assert len(stag_bound) == 2
for order in range(2):
    f = vectors[:n_nodes, n_nodes + 1 + order]
    assert np.sum(f[1:] * f[:-1] < 0) == order
    # box ends shift the levels by less than 1e-7 eV
    assert abs(levels[order] - lattice_level(order + 1, H_MAIN)) < 5e-7

    def nonlinear(e, order=order):
        t = P**2 / H_MAIN**2 / (e - ev)
        return eigh_tridiagonal(ec + t[1:] + t[:-1], -t[1:-1],
                                eigvals_only=True, select='i',
                                select_range=(order, order))[0] - e
    assert abs(brentq(nonlinear, 1e-6, STEP_C, xtol=1e-12) - levels[order]) < 1e-8

# --- convergence with averaged and with one-sided interface values
spacings = [0.25, 0.125, 0.0625]
errors = np.array([staggered_levels(h)[:2] - reference for h in spacings])
ratios = errors[1] / errors[2]
assert np.all(abs(ratios - 4) < 0.2)
one_sided = np.array([staggered_levels(h, True)[:2] - reference
                      for h in spacings[1:]])
one_sided_ratios = one_sided[0] / one_sided[1]
assert np.all(abs(one_sided_ratios - 2) < 0.2)

# --- centred scheme: union of two staggered chains of doubled spacing
ec_site, ev_site, matrix = centred(H_MAIN)
cen_values, cen_vectors = np.linalg.eigh(matrix)
wide = staggered_profile(2 * H_MAIN)
chain_a = np.linalg.eigvalsh(staggered(wide[2], wide[3], 2 * H_MAIN))
chain_b = -np.linalg.eigvalsh(
    staggered(-ev_site[1::2], -ec_site[0::2], 2 * H_MAIN))
union = np.sort(np.concatenate([chain_a, chain_b]))
assert np.allclose(cen_values, union, atol=1e-10)
cen_bound = bound(cen_values)
assert len(cen_bound) == 2 * len(stag_bound)


def short_wave_weight(f):
    """Share of |f|^2 at wavevectors beyond half the zone edge."""
    spectrum = abs(np.fft.fft(np.concatenate([[0.0], f])))**2
    return spectrum[abs(np.fft.fftfreq(len(f) + 1)) > 0.25].sum() / spectrum.sum()


first = int(np.argmax(cen_values > 0))
cen_short = [short_wave_weight(cen_vectors[:len(ec_site), first + i])
             for i in range(4)]
stag_short = [short_wave_weight(vectors[:n_nodes, n_nodes + 1 + i])
              for i in range(2)]
assert np.allclose(cen_short, 0.5, atol=1e-6)
assert max(stag_short) < 1e-4
for i in range(4):
    f = cen_vectors[:len(ec_site), first + i]
    share = np.sum(f[0::2]**2) / np.sum(f**2)
    assert min(share, 1 - share) < 1e-12
splits = []
for a in (0.125, 0.0625):
    pair = bound(np.linalg.eigvalsh(centred(a)[2]))
    assert len(pair) == 4
    splits.append([pair[1] - pair[0], pair[3] - pair[2]])
split_ratios = np.array(splits[0]) / np.array(splits[1])
assert np.all(abs(split_ratios - 4) < 0.3)

# --- constant-mass comparison and neglected effects
parabolic = [continuum_level(n, lambda e: P**2 / GAP,
                             lambda e: P**2 / (GAP + STEP_C + STEP_V))
             for n in (1, 2)]
SPLIT_OFF = 0.11                    # rough InP spin-orbit splitting
kane_energy = 3 * (1 / MASS - 1) / (2 / GAP + 1 / (GAP + SPLIT_OFF))


def t_three(e, ev_edge):
    d = e - ev_edge
    return FREE * (1 + kane_energy / 3 * (2 / d + 1 / (d + SPLIT_OFF)))


three_band = [continuum_level(n, lambda e: t_three(e, EV_WELL),
                              lambda e: t_three(e, EV_BARRIER)) for n in (1, 2)]
GAP_SLOPE, HEATING = -0.35e-3, 100.0    # rough eV/K; from 300 K to 400 K
hot = [kane_level(n, GAP_SLOPE * HEATING) for n in (1, 2)]

SHEET, PERMITTIVITY, TEMPERATURE = 2e12, 12.5, 300.0
sheet_nm = SHEET * 1e-14
field = const.e / const.epsilon_0 * 1e9 * sheet_nm / (2 * PERMITTIVITY)  # V/nm
ground = vectors[:, n_nodes + 1]
places = np.concatenate([nodes, middles])


def charge_potential(z):
    z = np.atleast_1d(z)
    raw = -field * abs(z[:, None] - places) @ ground**2
    return raw + field * np.sum(abs(CLAD - places) * ground**2)


bent = np.linalg.eigvalsh(staggered(ec + charge_potential(nodes),
                                   ev + charge_potential(middles), H_MAIN))
bent = bent[n_nodes + 1:n_nodes + 3]
bending = charge_potential(BOX / 2)[0]
thermal = const.k * TEMPERATURE / const.e
mass_level = [FREE * (e - EV_WELL) / P**2 for e in reference]
density_of_states = mass_level[0] / (2 * np.pi * FREE)     # 1/(eV nm^2)
fermi = thermal * np.log(np.expm1(sheet_nm / density_of_states / thermal))
decay = np.sqrt((STEP_C - reference) * (reference - EV_BARRIER)) / P
BREAKDOWN = 0.5                     # rough InP breakdown field, MV/cm
zener = np.pi * GAP**2 / (4 * P * BREAKDOWN * 0.1)
action = quad(lambda e: 2 * np.sqrt(max(-e * (e + GAP), 0.0)) / P, -GAP, 0)[0]
assert abs(action / (BREAKDOWN * 0.1) / zener - 1) < 1e-6
L_VALLEY = 0.6                      # rough height of L above Gamma in InP

print(f"InP gap {GAP:.2f} eV, edge mass {MASS:.2f} m0 (rough)")
print(f"conduction step {STEP_C:.2f} eV, valence step {STEP_V:.2f} eV")
print(f"well {WIDTH:.1f} nm, each barrier {CLAD:.1f} nm")
print(f"P = {P:.4f} eV nm")
print(f"ring states at conduction edge: staggered {edge_count['staggered']}, "
      f"centred {edge_count['centred']}")
print(f"main spacing {H_MAIN:.2f} nm, nodes {n_nodes}, "
      f"staggered matrix size {len(values)}, centred {len(cen_values)}")
for i in range(2):
    print(f"E{i+1} continuum {reference[i]:.6f} eV, "
          f"staggered {levels[i]:.6f} eV")
    print(f"E{i+1} centred pair {cen_bound[2*i]:.6f}, "
          f"{cen_bound[2*i+1]:.6f} eV")
    print(f"E{i+1} constant-mass {parabolic[i]:.6f} eV, "
          f"m(E{i+1}) = {mass_level[i]:.4f} m0")
print(f"bound levels: staggered {len(stag_bound)}, centred {len(cen_bound)}")
print(f"short-wave f weight: centred {cen_short[0]:.4f}, "
      f"staggered {stag_short[0]:.1e}")
print(f"valence weight of E1 state {np.sum(ground[n_nodes:]**2):.4f}")
for h, err in zip(spacings, errors):
    print(f"h {h:.4f} nm: errors E1 {err[0]*1e3:.4f}, E2 {err[1]*1e3:.4f} meV")
print(f"error ratio on halving h: {ratios[0]:.3f}, {ratios[1]:.3f}")
for h, err in zip(spacings[1:], one_sided):
    print(f"one-sided, h {h:.4f} nm: {err[0]*1e3:.3f}, {err[1]*1e3:.3f} meV")
print(f"one-sided ratio: {one_sided_ratios[0]:.3f}, {one_sided_ratios[1]:.3f}")
for a, s in zip((0.125, 0.0625), splits):
    print(f"centred split, a {a:.4f} nm: {s[0]*1e3:.4f}, {s[1]*1e3:.4f} meV")
print(f"split ratio on halving a: {split_ratios[0]:.3f}, {split_ratios[1]:.3f}")
print(f"split-off {SPLIT_OFF:.2f} eV (rough), fitted Ep {kane_energy:.2f} eV")
print(f"split-off + free term shift: E1 {(three_band[0]-reference[0])*1e3:.2f}, "
      f"E2 {(three_band[1]-reference[1])*1e3:.2f} meV")
print(f"gap change 300 to 400 K {GAP_SLOPE*HEATING*1e3:.0f} meV (rough)")
print(f"heating shift: E1 {(hot[0]-reference[0])*1e3:.2f}, "
      f"E2 {(hot[1]-reference[1])*1e3:.2f} meV")
print(f"sheet density {SHEET:.1e} cm^-2, permittivity {PERMITTIVITY:.1f}")
print(f"field outside the charge {field*10:.3f} MV/cm")
print(f"charge bending, centre minus well edge {bending*1e3:.2f} meV")
print(f"bending shift of E1 {(bent[0]-levels[0])*1e3:.2f} meV, of E2-E1 "
      f"{(bent[1]-bent[0]-levels[1]+levels[0])*1e3:.2f} meV")
print(f"Fermi level above subband bottom, in-plane mass taken as m(E1): {fermi*1e3:.1f} meV, kT {thermal*1e3:.1f} meV")
print(f"barrier decay length of f: {1/decay[0]:.3f}, {1/decay[1]:.3f} nm")
print(f"barrier factor exp(-2 kappa d): {np.exp(-2*decay[0]*CLAD):.1e}, "
      f"{np.exp(-2*decay[1]*CLAD):.1e}")
print(f"interband exponent at {BREAKDOWN:.1f} MV/cm (rough): {zener:.1f}")
print(f"L valley {L_VALLEY:.1f} eV (rough), above E2 by "
      f"{L_VALLEY-reference[1]:.2f} eV")
print("checks complete")
```

Running it gives:

```
InP gap 1.35 eV, edge mass 0.08 m0 (rough)
conduction step 0.50 eV, valence step 0.30 eV
well 5.0 nm, each barrier 10.0 nm
P = 0.8018 eV nm
ring states at conduction edge: staggered 1, centred 2
main spacing 0.10 nm, nodes 249, staggered matrix size 499, centred 498
E1 continuum 0.087111 eV, staggered 0.087171 eV
E1 centred pair 0.086797, 0.087350 eV
E1 constant-mass 0.084537 eV, m(E1) = 0.0852 m0
E2 continuum 0.303395 eV, staggered 0.303412 eV
E2 centred pair 0.302416, 0.303462 eV
E2 constant-mass 0.331357 eV, m(E2) = 0.0980 m0
bound levels: staggered 2, centred 4
short-wave f weight: centred 0.5000, staggered 1.9e-07
valence weight of E1 state 0.0379
h 0.2500 nm: errors E1 0.3713, E2 0.1031 meV
h 0.1250 nm: errors E1 0.0935, E2 0.0262 meV
h 0.0625 nm: errors E1 0.0234, E2 0.0066 meV
error ratio on halving h: 3.992, 3.973
one-sided, h 0.1250 nm: 3.355, 9.109 meV
one-sided, h 0.0625 nm: 1.687, 4.614 meV
one-sided ratio: 1.989, 1.974
centred split, a 0.1250 nm: 0.8606, 1.6330 meV
centred split, a 0.0625 nm: 0.2166, 0.4090 meV
split ratio on halving a: 3.974, 3.992
split-off 0.11 eV (rough), fitted Ep 15.92 eV
split-off + free term shift: E1 0.83, E2 4.66 meV
gap change 300 to 400 K -35 meV (rough)
heating shift: E1 1.35, E2 3.63 meV
sheet density 2.0e+12 cm^-2, permittivity 12.5
field outside the charge 0.145 MV/cm
charge bending, centre minus well edge 20.24 meV
bending shift of E1 13.64 meV, of E2-E1 -7.18 meV
Fermi level above subband bottom, in-plane mass taken as m(E1): 53.1 meV, kT 25.9 meV
barrier decay length of f: 0.947, 1.294 nm
barrier factor exp(-2 kappa d): 6.7e-10, 1.9e-07
interband exponent at 0.5 MV/cm (rough): 35.7
L valley 0.6 eV (rough), above E2 by 0.30 eV
checks complete
```
